Effective density of states for the three conduction valleys of 4H-SiC

**Question**

I am trying to calculate the effective density of states N_c of the conduction band of 4H-SiC at 300 K. The exercise gives three equivalent valleys with principal effective masses 0.58, 0.31 and 0.33 (in units of the free-electron mass m_e) and says that the result should be near 1.8×10¹⁹ cm⁻³.

I can't get there with any confidence. The minima are at the M points, and when I draw the hexagonal Brillouin zone I see six of them, which leads me to 3.7×10¹⁹ cm⁻³. If I accept three valleys and use the average of the three masses, I get 1.95×10¹⁹ cm⁻³, which is closer but still too high. Why three valleys, which average of the masses is right, and how far can I trust N_c when I use it to find the Fermi level?

**Answer**

Your two attempts contain one error each: the first counts every valley twice, and the second uses the wrong mean. Both points are settled by counting states.

**How many valleys there are**

An M point is the centre of a side face of the hexagonal zone, so its wavevector is half of a shortest in-plane reciprocal lattice vector G:

k_M = G/2.

The opposite M point is −G/2. The two differ by G, and wavevectors that differ by a reciprocal lattice vector label the same Bloch states. Your six points therefore form three pairs, each pair being one point. Different pairs remain distinct: two neighbouring M points differ by (G₁ − G₂)/2, where G₁ − G₂ is again a shortest reciprocal lattice vector, and half of such a vector is not a lattice vector.

Your drawing gives the same answer if you look at volumes. The zone face passes through the centre of the ellipsoid around each M point, so half of the ellipsoid lies inside the zone. Six halves make three full valleys:

g_v = 6 × 1/2 = 3.

This can be checked without putting in a valley number. Take a periodic model band on a hexagonal lattice, with minima at M and your three masses, sum its Boltzmann factors over one whole reciprocal cell, and divide by the parabolic result for one valley. At 30 K the ratio is 3.008. The excess of 0.27 % over 3 comes from the model band not being perfectly parabolic. Averaging the non-quadratic part of the band over the parabolic Boltzmann distribution gives the same 0.27 %, and at low T the excess is proportional to T (0.135 % at 15 K, 0.54 % at 60 K). For this model band it reaches 2.8 % at 300 K and 6.1 % at 600 K. These figures belong to the model, not to 4H-SiC, but they show how large nonparabolicity can become.

**States in one valley**

Let ε = E − E_c be the energy above the band edge, and measure k from the valley centre along the principal axes. I assume that the band is parabolic in the energy range that matters:

ε = (ħ²/2)(k₁²/m₁ + k₂²/m₂ + k₃²/m₃).

The states below ε fill an ellipsoid. Setting two components of k to zero gives its semi-axes,

κᵢ = √(2mᵢε)/ħ,

and its volume is

(4π/3) κ₁κ₂κ₃ = (4π/3)(2ε/ħ²)^(3/2) √(m₁m₂m₃).

The masses enter through their product because the volume of an ellipsoid is set by the product of its semi-axes. It is therefore convenient to define

m_d = (m₁m₂m₃)^(1/3), so that √(m₁m₂m₃) = m_d^(3/2).

This is the geometric mean. It is the mass of an isotropic valley that holds the same number of states.

In a crystal of volume V with periodic boundary conditions there is one allowed k per (2π)³/V. With two spin states per k, the number of states per unit volume below ε is

N₁(ε) = [2/(2π)³] (4π/3)(2m_dε/ħ²)^(3/2) = (2m_dε/ħ²)^(3/2)/(3π²).

The prefactor is 2·4π/(3·8π³) = 1/(3π²). As a test, the states of one valley below 0.1 eV were counted one by one in a periodic cube of edge 200 nm. Count and formula both give 3.50×10¹⁹ cm⁻³.

The density of states is the derivative with respect to ε, multiplied by the number of valleys. Since d(ε^(3/2))/dε = (3/2)√ε,

g(ε) = (g_v/2π²)(2m_d/ħ²)^(3/2) √ε.

**Thermal occupation**

Write Δ = E_c − E_F for the depth of the Fermi level below the band edge. The electron density is

n = ∫₀^∞ g(ε) dε / {exp[(ε + Δ)/k_BT] + 1}.

Extending the upper limit to infinity is harmless because the occupation falls off exponentially. If Δ is several times k_BT, the 1 in the denominator is negligible and the occupation becomes exp(−Δ/k_BT) exp(−ε/k_BT). With x = ε/k_BT,

n = (g_v/2π²)(2m_dk_BT/ħ²)^(3/2) exp(−Δ/k_BT) ∫₀^∞ √x e^(−x) dx.

For the integral, substitute x = t² and integrate by parts:

∫₀^∞ √x e^(−x) dx = ∫₀^∞ 2t² e^(−t²) dt = ∫₀^∞ e^(−t²) dt = √π/2.

The boundary term −t e^(−t²) vanishes at both ends. The factor in front of the exponential is N_c:

N_c = [g_v/(4π^(3/2))] (2m_dk_BT/ħ²)^(3/2).

To reach the usual form, write 2m_dk_BT/ħ² = 4π · m_dk_BT/(2πħ²). Since (4π)^(3/2) = 8π^(3/2), the numerical factor becomes 8/4 = 2:

N_c = 2g_v [m_dk_BT/(2πħ²)]^(3/2), with n = N_c exp(−Δ/k_BT).

So N_c is the density of states that, if all of them sat at the band edge, would hold the same number of electrons as the real band does in this dilute regime. It is not the total number of states in the band. For comparison, the three valleys together have

g_v N₁(k_BT) = N_c · 4π^(3/2)/(3π²) = 4N_c/(3√π) ≈ 0.75 N_c

states per unit volume within k_BT of the edge.

**The numbers**

For one valley with the free-electron mass at 300 K,

2[m_ek_BT/(2πħ²)]^(3/2) = 2.509×10¹⁹ cm⁻³.

The mass factor, in units of m_e^(3/2), is

√(0.58 × 0.31 × 0.33) = √0.059334 = 0.2436,

which corresponds to m_d = 0.390 m_e. One valley then contributes

2.509×10¹⁹ × 0.2436 = 6.11×10¹⁸ cm⁻³,

and three valleys give

N_c = 3 × 6.11×10¹⁸ = 1.83×10¹⁹ cm⁻³ ≈ 1.8×10¹⁹ cm⁻³,

or 1.8×10²⁵ m⁻³. More than two figures are not justified, because the masses are given to two figures: moving all three by ±0.005 moves N_c between 1.80×10¹⁹ and 1.87×10¹⁹ cm⁻³. N_c varies as the square root of each mass, so a 2 % change in one of them changes N_c by about 1 %.

A direct sum of Boltzmann factors over the discrete states of a periodic cube of edge 20 nm, which uses neither the density of states nor the integral above, also gives 1.834×10¹⁹ cm⁻³. These and the other values are in the numerical output.

**What happened in your two attempts**

Six full valleys give 3.67×10¹⁹ cm⁻³, twice the correct value. In a Fermi-level calculation the damage is smaller, because N_c enters through a logarithm. At fixed n, doubling N_c increases Δ by k_BT ln 2, about 0.018 eV at 300 K.

The arithmetic mean of the masses is 0.407 m_e instead of 0.390 m_e. After raising to the power 3/2, it makes N_c too large by 6.5 % of the correct value. The error has a definite sign, since the arithmetic mean of positive numbers exceeds their geometric mean unless they are all equal. For equal masses the two agree and the valley is a sphere.

There is a third trap in the definition of the mass. The valley number can be absorbed by writing

g_v m_d^(3/2) = M^(3/2), so that M = g_v^(2/3) m_d = 0.811 m_e.

With M you must leave out the separate factor of 3. If a density-of-states mass is quoted to you, check which of the two definitions it follows.

**From N_c to the Fermi level**

Solving n = N_c exp(−Δ/k_BT) for Δ gives

Δ = k_BT ln(N_c/n).

Here n is the density of free electrons, which can be lower than the donor density if some donors keep their electrons. With k_BT = 0.02585 eV, n = 10¹⁶ cm⁻³ gives

Δ = 0.02585 eV × ln(1.834×10¹⁹/10¹⁶) ≈ 0.194 eV.

The same formula with n = 10¹⁸ cm⁻³ gives Δ ≈ 0.075 eV, which is only about three times k_BT. To see whether dropping the 1 in the Fermi function still holds there, put z = exp(−Δ/k_BT) and expand for z < 1:

1/(e^x/z + 1) = z e^(−x)/(1 + z e^(−x)) = z e^(−x) − z² e^(−2x) + …

The first term reproduces the Boltzmann result. In the second, substituting y = 2x gives

∫₀^∞ √x e^(−2x) dx = 2^(−3/2) √π/2,

so that

n = N_c [z − z²/2^(3/2) + …].

Relative to the Boltzmann density N_c z, the true density at the same Fermi level is lower by about z/2^(3/2). The sign reflects the Pauli principle: Boltzmann statistics puts no limit on the occupation of a state, while Fermi statistics does.

For the first case z = 5.45×10⁻⁴, and the deviation is −0.019 %. For the second z = 0.0545, and the estimate is −1.93 %. Numerical integration of the full Fermi function gives −1.87 %. The difference comes mainly from the next term of the series, which is positive: relative to the Boltzmann density it is z²/3^(3/2), or about 0.06 %.

So for this band at 300 K the Boltzmann form gives the density to about 2 % at 10¹⁸ cm⁻³. At fixed n this moves E_F by only 0.5 meV (9 meV at n = N_c). In doped 4H-SiC other errors are larger at this density. With nitrogen levels roughly 0.05–0.06 eV and 0.10–0.12 eV below E_c, only about a third of the donors are ionised at Δ = 0.075 eV, and setting n equal to a donor density of 10¹⁸ cm⁻³ places E_F about 20 meV too high. The Coulomb energy e²n^(1/3)/(4πε₀ε_r), with ε_r ≈ 9.7, is about 15 meV at 10¹⁸ cm⁻³, so shifts of the band edge and donor levels, which this model leaves out, can be of that order. As n approaches N_c, the correction is no longer small and you need the full integral over the Fermi function. N_c keeps its meaning there as a prefactor, but n = N_c exp(−Δ/k_BT) no longer holds.

**Other temperatures and the limits of the model**

With fixed masses, N_c grows as T^(3/2). Doubling the temperature to 600 K multiplies it by 2^(3/2) = 2.83:

N_c(600 K) = 5.19×10¹⁹ cm⁻³.

The direct sum over box states agrees at this temperature too, but that confirms the formula within the parabolic model. It does not show that the model still describes the real crystal at 600 K. Two assumptions become weaker as T rises.

The first is the parabolic band. In the dilute regime the mean energy above the edge is (3/2)k_BT, because the weight √x e^(−x) has mean x = 3/2. Hotter electrons therefore sample more of the band, where the curvature may differ from its value at the minimum.

The second is the restriction to the lowest conduction band. A higher band whose edge lies δ above E_c has its electrons suppressed by an additional factor exp(−δ/k_BT). If it had the same masses and valley number, it would change N_c to

N_c [1 + exp(−δ/k_BT)].

The added term is small while δ is several times k_BT, and it grows with temperature. In 4H-SiC the second conduction band at M is reported roughly 0.12–0.14 eV above the first. With equal masses assumed, the added term is then 0.4–1 % at 300 K but 7–10 % at 600 K. The value 1.8×10¹⁹ cm⁻³ leaves it out, as your exercise does by specifying three valleys and one set of masses.

Values computed for the example and the checks

```
masses m1, m2, m3 (m_e): 0.58 0.31 0.33
temperature: 300 K
thermal energy kT: 0.02585 eV
product of masses (m_e^3): 0.059334
square root of product (m_e^1.5): 0.24359
one-valley mass m_d: 0.3900 m_e
mass with valleys absorbed: 0.8113 m_e
N_c for one valley of mass m_e: 2.5094e+19 cm^-3
N_c for one valley of mass m_d: 6.1126e+18 cm^-3
N_c, three valleys, 300 K: 1.8338e+19 cm^-3
N_c, three valleys, 300 K: 1.8338e+25 m^-3
N_c from sum over box states, 300 K: 1.8338e+19 cm^-3
N_c, three valleys, 600 K: 5.1867e+19 cm^-3
N_c from sum over box states, 600 K: 5.1867e+19 cm^-3
edge of box for these sums: 20 nm
state count: energy 0.1 eV, box edge 200 nm
one-valley states below it, counted: 3.4982e+19 cm^-3
one-valley states below it, formula: 3.4982e+19 cm^-3
model band: a = 0.3 nm, c = 1.0 nm, T = 30 K
valley number from whole-zone sum: 3.0081
wrong, arithmetic mean mass: 0.4067 m_e
wrong, N_c from arithmetic mean: 1.9523e+19 cm^-3
wrong, excess from arithmetic mean: 6.46 %
wrong, N_c from six full valleys: 3.6675e+19 cm^-3
Boltzmann density n: 1.0e+16 cm^-3
  n / N_c: 5.4532e-04
  E_c - E_F: 0.1943 eV
  Fermi-Dirac density at this E_F: 9.99807e+15 cm^-3
  relative deviation from Boltzmann: -0.0193 %
  first-order estimate of deviation: -0.0193 %
Boltzmann density n: 1.0e+18 cm^-3
  n / N_c: 5.4532e-02
  E_c - E_F: 0.0752 eV
  Fermi-Dirac density at this E_F: 9.81273e+17 cm^-3
  relative deviation from Boltzmann: -1.8727 %
  first-order estimate of deviation: -1.9280 %
```
